# The Quantized Field in a Periodic Box and Its Vacuum Fluctuations: a numerical check

```python
# Result under test: in a periodic box of volume V the transverse radiation
# field is a set of oscillators, and one travelling-wave mode of angular
# frequency omega has the vacuum rms electric field
#     sqrt(hbar * omega / (2 * eps0 * V)).
# Symbols: A vector potential, E electric field, B = curl A, k wavevector,
# q and p coordinate and momentum of a mode, a its lowering operator.
# Hartree atomic units: hbar = 1, eps0 = 1/(4 pi), c = 1/alpha.
import itertools
import numpy as np
from scipy import constants as const

hbar = 1.0
eps0 = 1.0 / (4.0 * np.pi)
c = 1.0 / const.fine_structure
edge = 1.0e4
volume = edge**3


def field_formula(omega, vol):
    return np.sqrt(hbar * omega / (2.0 * eps0 * vol))


# ---------- Classical field on a three-dimensional periodic grid ----------
n_grid = 8
axis = np.arange(n_grid) * edge / n_grid
position = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
integers = np.fft.fftfreq(n_grid, 1.0 / n_grid)
integer_k = np.array(np.meshgrid(integers, integers, integers, indexing="ij"))
grid_k = 2.0 * np.pi / edge * integer_k
space = (1, 2, 3)


def curl(field):
    transformed = np.fft.fftn(field, axes=space)
    rotated = 1j * np.cross(grid_k, transformed, axis=0)
    return np.fft.ifftn(rotated, axes=space).real


def integrate(values):
    return np.sum(values) * volume / n_grid**3


rng = np.random.default_rng(7)
low_band = np.all(np.abs(integer_k) <= 1, axis=0)


def random_transverse_field():
    # The curl of any periodic field is transverse and has zero mean.
    noise = np.fft.fftn(rng.normal(size=position.shape), axes=space)
    return curl(np.fft.ifftn(noise * low_band, axes=space).real)


modes, mode_omega = [], []
for triple in itertools.product((-1, 0, 1), repeat=3):
    if triple <= (0, 0, 0):
        continue  # one wavevector from each pair +k, -k; no k = 0
    k_vec = 2.0 * np.pi / edge * np.array(triple, dtype=float)
    k_len = np.linalg.norm(k_vec)
    helper = np.eye(3)[np.argmin(np.abs(k_vec))]
    pol_1 = np.cross(k_vec, helper)
    pol_1 /= np.linalg.norm(pol_1)
    pol_2 = np.cross(k_vec / k_len, pol_1)
    phase = np.tensordot(k_vec, position, axes=1)
    for pol in (pol_1, pol_2):
        for wave in (np.cos(phase), np.sin(phase)):
            modes.append(np.sqrt(2.0 / volume) * pol[:, None, None, None] * wave)
            mode_omega.append(c * k_len)
modes = np.array(modes)
mode_omega = np.array(mode_omega)


def project(field):
    return np.array([integrate(field * mode) for mode in modes])


gram = np.array([project(mode) for mode in modes])
assert np.allclose(gram, np.eye(len(modes)), atol=1e-11)

A = random_transverse_field()
E = random_transverse_field()
B = curl(A)
q_mode = np.sqrt(eps0) * project(A)
p_mode = -np.sqrt(eps0) * project(E)

# Completeness: the modes rebuild an arbitrary transverse field in the band.
rebuilt = np.tensordot(q_mode, modes, axes=1) / np.sqrt(eps0)
assert np.max(np.abs(rebuilt - A)) < 1e-10 * np.max(np.abs(A))

# Field energies by quadrature against the oscillator sums.
electric = 0.5 * eps0 * integrate(E**2)
magnetic = 0.5 * eps0 * c**2 * integrate(B**2)
electric_ratio = 0.5 * np.sum(p_mode**2) / electric
magnetic_ratio = 0.5 * np.sum(mode_omega**2 * q_mode**2) / magnetic
assert abs(electric_ratio - 1.0) < 1e-10
assert abs(magnetic_ratio - 1.0) < 1e-10

# Maxwell acceleration of A, projected on the modes, is -omega^2 q.
acceleration = np.sqrt(eps0) * project(-c**2 * curl(B))
expected = -mode_omega**2 * q_mode
assert np.max(np.abs(acceleration - expected)) < 1e-10 * np.max(np.abs(expected))

# ---------- One oscillator diagonalized on a coordinate grid ----------
k = 2.0 * np.pi / edge
omega = c * k
n_q = 81
q_range = 18.0 * np.sqrt(hbar / omega)
q_points = (np.arange(n_q) - n_q // 2) * q_range / n_q
kappa = 2.0 * np.pi * np.fft.fftfreq(n_q, q_range / n_q)
p_grid = hbar * np.fft.ifft(
    kappa[:, None] * np.fft.fft(np.eye(n_q), axis=0), axis=0)
h_grid = 0.5 * (p_grid @ p_grid).real + np.diag(0.5 * omega**2 * q_points**2)
h_grid = 0.5 * (h_grid + h_grid.T)
levels, states = np.linalg.eigh(h_grid)
n_levels = 6
levels, states = levels[:n_levels], states[:, :n_levels]
assert np.allclose(levels / (hbar * omega), np.arange(n_levels) + 0.5, atol=1e-8)
q_op = states.T @ (q_points[:, None] * states)
p_op = states.T @ p_grid @ states
p_square = np.real((p_op @ p_op)[0, 0])

# ---------- Cosine and sine oscillators of one pair +k, -k ----------
one = np.eye(n_levels)
p_cos, p_sin = np.kron(p_op, one), np.kron(one, p_op)
lower = (omega * q_op + 1j * p_op) / np.sqrt(2.0 * hbar * omega)
a_cos, a_sin = np.kron(lower, one), np.kron(one, lower)
a_plus = (a_cos - 1j * a_sin) / np.sqrt(2.0)
a_minus = (a_cos + 1j * a_sin) / np.sqrt(2.0)
pair_energy = np.add.outer(levels, levels).ravel()


def dagger(matrix):
    return matrix.conj().T


# The highest level is excluded, where a finite basis spoils commutators.
inner = [i * n_levels + j for i in range(n_levels - 1) for j in range(n_levels - 1)]
block = np.ix_(inner, inner)
same = a_plus @ dagger(a_plus) - dagger(a_plus) @ a_plus
mixed = a_plus @ dagger(a_minus) - dagger(a_minus) @ a_plus
assert np.allclose(same[block], np.eye(len(inner)), atol=1e-8)
assert np.allclose(mixed[block], 0.0, atol=1e-8)
number = dagger(a_plus) @ a_plus + dagger(a_minus) @ a_minus
assert np.allclose(number + np.eye(n_levels**2),
                   np.diag(pair_energy) / (hbar * omega), atol=1e-8)


def pair_field(x):
    # Electric field along the polarization, from the mode momenta.
    return -np.sqrt(2.0 / (eps0 * volume)) * (
        p_cos * np.cos(k * x) + p_sin * np.sin(k * x))


# Isolate one travelling mode: spatial part exp(ikx), energy-lowering part.
fourier = sum(pair_field(x) * np.exp(-1j * k * x) for x in axis) / n_grid
lowers_energy = pair_energy[:, None] < pair_energy[None, :] - 0.5 * hbar * omega
travelling = fourier * lowers_energy
formula = field_formula(omega, volume)
assert np.allclose(travelling / formula, 1j * a_plus, atol=1e-8)

vacuum = np.zeros(n_levels**2, dtype=complex)
vacuum[0] = 1.0
photon = dagger(a_plus) @ vacuum
vacuum_rms, photon_rms, vacuum_mean = [], [], []
for x in np.linspace(0.0, edge, 11):
    positive = travelling * np.exp(1j * k * x)
    single = positive + dagger(positive)
    vacuum_mean.append(abs(np.vdot(vacuum, single @ vacuum)))
    vacuum_rms.append(np.linalg.norm(single @ vacuum))
    photon_rms.append(np.linalg.norm(single @ photon))
vacuum_rms, photon_rms = np.array(vacuum_rms), np.array(photon_rms)
assert max(vacuum_mean) < 1e-8 * formula
assert np.allclose(vacuum_rms / formula, 1.0, atol=1e-8)
assert np.allclose(photon_rms / formula, np.sqrt(3.0), atol=1e-8)

# ---------- Standing cosine mode and energy balance ----------
def standing_square(x):
    return 2.0 / (eps0 * volume) * p_square * np.cos(k * x)**2


standing_average = np.mean(standing_square(axis))
assert abs(standing_average / formula**2 - 1.0) < 1e-8
electric_vacuum = 0.5 * eps0 * volume * np.mean(vacuum_rms**2)
assert abs(electric_vacuum / (0.5 * levels[0]) - 1.0) < 1e-8

# ---------- Same field evaluated directly in SI units ----------
bohr = const.physical_constants["Bohr radius"][0]
field_unit = const.physical_constants["atomic unit of electric field"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
edge_si = edge * bohr
omega_si = 2.0 * np.pi * const.c / edge_si
field_si = np.sqrt(const.hbar * omega_si / (2.0 * const.epsilon_0 * edge_si**3))
assert abs(vacuum_rms[0] * field_unit / field_si - 1.0) < 1e-7

half_edge = edge / 2.0
half_omega = 2.0 * np.pi * c / half_edge
half_field = field_formula(half_omega, half_edge**3)

print("CLASSICAL FIELD TEST")
print(f"Wavevector pairs +k,-k in the test band: {len(modes) // 4}")
print(f"Real transverse modes in the test band: {len(modes)}")
print(f"Electric energy, oscillator sum / quadrature: {electric_ratio:.10f}")
print(f"Magnetic energy, oscillator sum / quadrature: {magnetic_ratio:.10f}")
print("WORKED EXAMPLE, LOWEST MODE ALONG x")
print(f"Speed of light c: {c:.6f} a.u.")
print(f"Vacuum permittivity eps0: {eps0:.7f} a.u.")
print(f"Box edge L: {edge:.1f} bohr = {edge_si * 1e9:.3f} nm")
print(f"Box volume V: {volume:.3e} bohr^3")
print(f"Wavevector k: {k:.6e} bohr^-1")
print(f"Photon energy hbar*omega: {hbar * omega:.7f} hartree"
      f" = {hbar * omega * hartree_ev:.4f} eV")
print(f"Ground level from diagonalization: {levels[0]:.7f} hartree")
print(f"Vacuum <p^2> of one oscillator: {p_square:.7f} a.u.")
print(f"Vacuum rms field, formula: {formula:.6e} a.u.")
print(f"Vacuum rms field, filtered matrices: {vacuum_rms[0]:.6e} a.u.")
print(f"Vacuum rms field, SI evaluation: {field_si:.5e} V/m")
print(f"Vacuum mean-square field: {vacuum_rms[0]**2:.6e} a.u.")
print(f"Vacuum electric energy of the mode: {electric_vacuum:.7f} hartree")
print(f"One-photon rms field: {photon_rms[0]:.6e} a.u.")
print(f"One-photon / vacuum rms field: {photon_rms[0] / vacuum_rms[0]:.6f}")
print("STANDING COSINE MODE, VACUUM")
print(f"rms field at x = 0: {np.sqrt(standing_square(0.0)):.6e} a.u.")
print(f"rms field at x = L/8: {np.sqrt(standing_square(edge / 8)):.6e} a.u.")
print(f"Root of box-averaged square: {np.sqrt(standing_average):.6e} a.u.")
print("BOX EDGE HALVED, LOWEST MODE")
print(f"Photon energy: {hbar * half_omega:.7f} hartree")
print(f"Vacuum rms field: {half_field:.6e} a.u.")
print(f"Field ratio to the original box: {half_field / formula:.6f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
CLASSICAL FIELD TEST
Wavevector pairs +k,-k in the test band: 13
Real transverse modes in the test band: 52
Electric energy, oscillator sum / quadrature: 1.0000000000
Magnetic energy, oscillator sum / quadrature: 1.0000000000
WORKED EXAMPLE, LOWEST MODE ALONG x
Speed of light c: 137.035999 a.u.
Vacuum permittivity eps0: 0.0795775 a.u.
Box edge L: 10000.0 bohr = 529.177 nm
Box volume V: 1.000e+12 bohr^3
Wavevector k: 6.283185e-04 bohr^-1
Photon energy hbar*omega: 0.0861023 hartree = 2.3430 eV
Ground level from diagonalization: 0.0430511 hartree
Vacuum <p^2> of one oscillator: 0.0430511 a.u.
Vacuum rms field, formula: 7.355246e-07 a.u.
Vacuum rms field, filtered matrices: 7.355246e-07 a.u.
Vacuum rms field, SI evaluation: 3.78222e+05 V/m
Vacuum mean-square field: 5.409964e-13 a.u.
Vacuum electric energy of the mode: 0.0215256 hartree
One-photon rms field: 1.273966e-06 a.u.
One-photon / vacuum rms field: 1.732051
STANDING COSINE MODE, VACUUM
rms field at x = 0: 1.040189e-06 a.u.
rms field at x = L/8: 7.355246e-07 a.u.
Root of box-averaged square: 7.355246e-07 a.u.
BOX EDGE HALVED, LOWEST MODE
Photon energy: 0.1722045 hartree
Vacuum rms field: 2.942098e-06 a.u.
Field ratio to the original box: 4.000000
ALL CHECKS PASSED
```
